# The infinite solar tandem and the Landsberg bound

## Form of the answer

A converter of unit area faces a black-body sun at temperature $T_s$ and rejects heat at temperature $T_c$. Once every voltage has been optimised, its output can depend only on $kT_s$, $kT_c$, $\hbar$ and $c$. The elementary charge drops out because voltage enters only as the energy $eV$. Let a power per area be $\varepsilon^a\hbar^b c^d$, with $\varepsilon$ an energy. Length requires $d=-2$, time requires $b-d=-1$, so $b=-3$, and energy requires $a+b=1$, so $a=4$. Hence

$$P=\frac{(kT_s)^4}{\hbar^3c^2}\,g(t),\qquad t=\frac{T_c}{T_s}. \tag{1}$$

The incident power has the same prefactor, so the efficiency is a function of $t$ alone. The two results derived below, 86.8 % for an infinite stack of cells and 93.3 % for the Landsberg bound, are values of two such functions at $t=1/20$, here $T_s=6000$ K and $T_c=300$ K.

No electromagnetic unit system enters. Italic $eV$ is charge times voltage; upright eV is the unit.

## The model and its emission law

At full concentration the sun fills every direction from which the stack can receive light. With reciprocal optics, all light emitted by the stack then returns to the sun. Lossless filters give each narrow band of photon energy $E$ its own cell. Each cell has its own terminals, absorbs its band completely, recombines only radiatively, and delivers one electron per net absorbed photon.

Consider a pair of levels separated by $E$, with electron occupations $f_c$ (upper) and $f_v$ (lower). A mode holding $n$ photons gains photons by emission in proportion to $f_c(1-f_v)(n+1)$ and loses them in proportion to $f_v(1-f_c)n$. The net gain is proportional to

$$f_c(1-f_v)-(f_v-f_c)\,n, \tag{2}$$

because $f_v(1-f_c)-f_c(1-f_v)=f_v-f_c$. In an optically thick cell the light relaxes to the occupation at which (2) vanishes:

$$n=\frac{f_c(1-f_v)}{f_v-f_c}=\left[\frac{f_v(1-f_c)}{f_c(1-f_v)}-1\right]^{-1}. \tag{3}$$

Fermi functions obey $(1-f)/f=\exp[(\epsilon-\mu)/kT_c]$. The ratio in (3) is therefore $\exp[(E-\mu_c+\mu_v)/kT_c]$. With ideal contacts $\mu_c-\mu_v=eV$, so

$$n(y)=\frac1{\exp y-1},\qquad y=\frac{E-eV}{kT_c}. \tag{4}$$

Define also $x=E/kT_s$ and $x_c=E/kT_c=x/t$. Sunlight has occupation $n_s=n(x)$, and light in equilibrium with the surroundings has $n_c=n(x_c)$.

## Work at one photon energy

The cell receives $n_s$ and emits $n$. Each photon of the difference gives work $eV=kT_c(x_c-y)$. The work per mode is

$$w=kT_c\,(n_s-n)(x_c-y). \tag{5}$$

To sum over modes, take the photon density of states with two polarisations, $E^2/(\pi^2\hbar^3c^3)$, and multiply by $c/4$ for the flux through a plane from one hemisphere. The flux per unit energy is $E^2n/(4\pi^2\hbar^3c^2)$. The incident power is

$$\int_0^\infty\!\frac{E^3n_s}{4\pi^2\hbar^3c^2}\,dE
=\frac{(kT_s)^4}{4\pi^2\hbar^3c^2}\,\frac{\pi^4}{15}=\sigma T_s^4, \tag{6}$$

where $\int_0^\infty x^3/(\exp x-1)\,dx=\pi^4/15$. Dividing the summed work by (6) gives

$$\eta=\frac{15}{\pi^4}\int_0^\infty x^2\,\frac{w}{kT_s}\,dx
=\frac{15}{\pi^4}\int_0^\infty x^2\,t\,(n_s-n)(x_c-y)\,dx. \tag{7}$$

The voltage at one energy does not affect the integrand at another, so $\eta$ is maximised by maximising (5) separately at each $E$. From (4), $dn/dy=-n(1+n)$. Setting the derivative of (5) with respect to $y$ to zero gives

$$n(1+n)(x_c-y)=n_s-n. \tag{8}$$

This is the only maximum. Solving (4) for $y=\ln(1+1/n)$, write the voltage in units of $kT_c/e$ as a function of emission:

$$v(n)=x_c-\ln\!\left(1+\frac1n\right),\qquad v'(n)=\frac1{n(1+n)}>0. \tag{9}$$

The slope $v'$ falls as $n$ grows, so $v''<0$. Between $n_c$, where $v=0$, and $n_s$, where the current vanishes,

$$\frac{d^2}{dn^2}\ln[(n_s-n)v]=-\frac1{(n_s-n)^2}+\frac{v''}{v}-\frac{v'^2}{v^2}<0. \tag{10}$$

A positive function with a concave logarithm that vanishes at both ends has one maximum.

Solving (8) at each energy and integrating (7) gives $\eta=86.82$ %. A direct numerical search for each voltage, without (8), gives the same value.

## Two limits and an equivalent heat engine

**Low photon energy.** For $x,x_c,y\ll1$ the occupations are $1/x$, $1/x_c$ and $1/y$, so

$$(n_s-n)(x_c-y)\simeq\frac{x_c}{x}-\frac{x_c}{y}-\frac yx+1. \tag{11}$$

The derivative with respect to $y$ vanishes when $y^2=xx_c=x^2/t$. The terms of (11) are then $1/t$, $-1/\sqrt t$, $-1/\sqrt t$ and $1$, with sum $(1/\sqrt t-1)^2$. The incident energy per mode, $xn_s$ in units of $kT_s$, tends to 1. Multiplying the sum by $t$ gives the converted share of incident power:

$$\frac{w}{En_s}\to(1-\sqrt t)^2. \tag{12}$$

At $t=1/20$ this is 60.3 %.

**High photon energy.** Here $n\simeq\exp(-y)$ and $n^2$ can be dropped in (8). Then $n_s/n=1+x_c-y$, or

$$y=x+\ln(1+x_c-y). \tag{13}$$

The logarithm grows more slowly than $x$, so $y/x\to1$ and $n/n_s\to0$. The converted share,

$$\frac{w}{En_s}=\left(1-\frac n{n_s}\right)\frac{eV}{E}, \tag{14}$$

therefore tends to the Carnot value $1-t=95$ %. The approach is slow because of the logarithm in (13) and the factor $1/(1+x_c-y)$.

The Carnot value also appears at open circuit at any energy. There $n=n_s$, so $y=x$ and $eV=E-kT_cx=E(1-t)$. This is the upper limit of the work per photon for a cell that delivers power, but at open circuit itself no net photon is converted.

**Equivalent engine.** Define an effective temperature by $y=E/kT$. From (4),

$$eV=E\left(1-\frac{T_c}{T}\right). \tag{15}$$

The cell emits as a black body at $T$ would in its band, and it turns the net absorbed energy into work with Carnot efficiency. It is equivalent to a selective absorber at $T(E)$ driving an ideal heat engine. In the low-energy limit $T=T_sx/y=\sqrt{T_sT_c}=1342$ K; in the high-energy limit $T\to T_s$.

If all bands share one temperature, put $\theta=T/T_s$. Then $y=x/\theta$ and $t(x_c-y)=x(1-t/\theta)$. The emitted energy integral scales as $\theta^4$, so

$$\eta_1=(1-\theta^4)(1-t/\theta). \tag{16}$$

Its maximum is 85.4 %, at 2544 K. A common temperature is one of the choices open to the tandem, which must therefore do at least as well. Freedom to choose $T$ at each energy adds about 1.5 percentage points.

## The Landsberg bound

The entropy of a mode with mean occupation $n$, in units of $k$, is

$$s(n)=(1+n)\ln(1+n)-n\ln n,\qquad s'(n)=\ln\!\left(1+\frac1n\right). \tag{17}$$

Let any steady converter receive $n_s$, return light with thermal occupation $n_o$, deliver work $w$ and reject heat $Q$ at $T_c$. With $\Sigma\ge0$ the entropy produced,

$$n_sE=n_oE+w+Q,\qquad ks(n_s)+\Sigma=ks(n_o)+\frac Q{T_c}. \tag{18}$$

Eliminating $Q$ gives

$$w=A(n_s)-A(n_o)-T_c\Sigma,\qquad A(n)=kT_c[nx_c-s(n)]. \tag{19}$$

$A$ measures the work available from light in surroundings at $T_c$. Comparing (17) with (9), $A'(n)=kT_cv(n)$. This is negative below $n_c$ and positive above it, so $A$ is smallest at $n_c$. The largest conceivable work has $n_o=n_c$ and $\Sigma=0$:

$$w_L=A(n_s)-A(n_c)=kT_c\int_{n_c}^{n_s}v(n')\,dn'. \tag{20}$$

The sum over modes follows from black-body fluxes. The energy flux is $\sigma T^4$. Building it up reversibly adds entropy $d(\sigma T^4)/T=4\sigma T^2dT$, so the entropy flux is $\tfrac43\sigma T^3$. Relative to $\sigma T_s^4$, the net energy input is $1-t^4$, and $T_c$ times the net entropy input is $\tfrac43(t-t^4)$. Therefore

$$\eta_L=1-t^4-\tfrac43(t-t^4)=1-\tfrac43t+\tfrac13t^4. \tag{21}$$

At $t=1/20$ this is 93.3 %.

## Why the tandem stays below it

Draw $v(n)$ against $n$. By (20) the bound is the whole area under the curve from $n_c$ to $n_s$. By (5) the cell's work is a rectangle under that curve, of width $n_s-n$ and height $v(n)$. Splitting the integral at $n$ and subtracting the rectangle gives

$$\frac{w_L-w}{kT_c}=\int_{n_c}^{n}v(n')\,dn'+\int_n^{n_s}[v(n')-v(n)]\,dn'. \tag{22}$$

The first area is $[A(n)-A(n_c)]/kT_c$, the available work in the light sent back to the sun.

To identify the second, note that the cell's heat per mode is $Q=(n_s-n)(E-eV)=kT_c(n_s-n)y$. The second equation of (18), with $n_o=n$, gives

$$\frac{\Sigma}{k}=(n_s-n)y+s(n)-s(n_s)=\int_n^{n_s}[y-s'(n')]\,dn'. \tag{23}$$

Since $v(n')-v(n)=y-s'(n')$, this is the second area. It is entropy made when sunlight of occupation $n_s$ is absorbed by a cell in balance with the lower occupation $n$.

At the optimum $n_c<n<n_s$. Because $v$ increases, both areas are strictly positive at every finite photon energy. Raising the voltage moves $n$ to the right, which reduces the entropy loss and increases the loss in returned light. Removing the loss in returned light requires $n=n_c$, where the voltage is zero; removing the entropy loss requires $n=n_s$, where the current is zero. Finer division of the spectrum removes neither, since (22) already applies to a single energy.

For the full stack the returned light carries away 1.69 % of the incident power as available work, and entropy production costs 4.82 %. Their sum is 6.51 %, which is the gap $93.33-86.82$. The rejected heat, 11.16 %, is a different quantity. By (18) it consists of the 4.82 % due to entropy production and a further 6.34 %, which carries away the part of the sunlight's entropy that does not leave with the returned light.

## Approaching the bound with non-reciprocal optics

Suppose a lossless circulator sends the light emitted by one stack to a second stack instead of the sun. The second stack adds another rectangle in the area left of $n$. If the first stack is left unchanged and the second is optimised for the light it receives, the total becomes 88.3 %.

Now use $N$ stages and divide the voltage range at each energy into $N+1$ equal steps. Stage $j$ has

$$y_j=x+(x_c-x)\frac j{N+1},\qquad j=1,\dots,N. \tag{24}$$

The rectangles form a staircase under $v(n)$. At each occupation the curve exceeds the staircase by at most one step, $(x_c-x)/(N+1)$. The missing work per mode is thus at most $kT_c(x_c-x)(n_s-n_c)/(N+1)$. Since $kT_c(x_c-x)=E(1-t)$, summation over modes gives

$$0<\eta_L-\eta_N\le\frac{(1-t)(1-t^4)}{N+1}<\frac{1-t}{N+1}. \tag{25}$$

The bound is reached in the limit $N\to\infty$. The computed efficiencies are 86.2 %, 92.8 % and 93.3 % for 10, 100 and 1000 stages. Ten equal steps do worse than one optimised stack: equal steps are convenient for the proof but are not the best choice at small $N$. Optimising all stage voltages together gives 90.7 % for two stages and about 92.9 % for ten.

## A GaAs-like member of the stack

At $E=1.47$ eV the optimum is $V=1.2963$ V, with $n_s=0.06185$ and $n=0.001208$. Equation (14) gives

$$(1-0.0195)\times\frac{1.2963}{1.47}=0.865. \tag{26}$$

Condition (8) can be checked from the same numbers. It requires $v=(n_s-n)/[n(1+n)]=50.1$, while (4) gives $y=\ln(1+1/n)=6.72$, so $v/y=7.46$. The voltage gives $eV/(E-eV)=1.2963/0.1737=7.46$, as it should. The effective temperature is 2538 K. At 0.5 eV and 3.0 eV it is 1714 K and 3326 K, and the converted shares are 77.8 % and 90.1 %.

A real cell needs a band of finite width. Let it receive 1.42–1.52 eV, which carries 310.9 W/cm² of the total 7349 W/cm². The best single voltage is 1.283 V at 207.4 A/cm², giving 266.1 W/cm². A separate voltage for each energy would give 268.8 W/cm², so the single voltage costs 1.0 % of the ideal output.

The following estimates change one assumption at a time; the material and circuit inputs are rough.

- **Series resistance.** With $10^{-3}$ Ω cm² the drop is $207.4\times10^{-3}=0.207$ V. At fixed current this takes 16 % of the band's output.
- **Heating.** The stack rejects $0.1116\times7349\simeq820$ W/cm². Through 0.1 K cm²/W to a 300 K coolant, this heat alone gives a rise of 82 K. Hotter cells reject more heat, and the self-consistent temperature is 404 K. The stack efficiency falls to 83.1 %.
- **Band filling.** For electron and hole masses $0.067m$ and $0.5m$, with $m$ the free-electron mass, the carrier density in undoped material with a fixed 1.42 eV gap at 300 K is $1.3\times10^{17}$ cm⁻³. Gap narrowing is neglected; a narrowing of 12–16 meV would raise the density by a quarter to a third and lower the absorption factor below to about 0.67. At the band edge 25 % of electron states and 1.5 % of hole states are filled, which reduces absorption to 0.73 of its unfilled value. Law (4) was derived with Fermi functions and survives, but complete absorption needs a longer optical path.
- **Auger recombination.** A coefficient of $10^{-30}$ cm⁶/s and a thickness of 1 µm give 0.036 A/cm², about 0.02 % of the band current. A planar 1 µm layer absorbs only part of the light this close to the gap (roughly 60–80 % in two passes), so complete absorption needs several µm or light trapping. The Auger current grows in proportion to thickness and to the cube of the density, but with these inputs it stays at a few tenths of a per cent at most.

Other non-radiative loss can be estimated with a simple model. Let a fraction $q$ of the recombination above equilibrium leave as light, and take $q$ as independent of voltage. In real cells $q$ generally varies with carrier density, and therefore with voltage, so the equivalence below is exact only for constant $q$. The net current per mode is then proportional to

$$(n_s-n_c)-\frac{n-n_c}{q}=\frac1q\left[n_c+q(n_s-n_c)-n\right]. \tag{27}$$

The bracket is the current of an ideal cell whose sunlight is diluted to a fraction $q$ of full concentration. Division by $q$ refers the output to that weaker input, so the two efficiencies are equal. For $q=0.1$ throughout the stack the result is 82.8 %.

Full concentration is about 46,000 suns, where one sun means a 6000 K black body of the sun's angular size, about 1600 W/m², somewhat above the real 1361 W/m² outside the atmosphere. Weaker concentration lowers the efficiency if the cells still emit into the whole hemisphere. With all else ideal, the infinite tandem then gives 80.1 % at 1000 suns and 68.3 % at one sun. Ideal optics that confined both absorption and emission to the directions filled by the sun would remove this loss, because each mode would again exchange light only with the sun. The band current at 1000 suns would be near 4.5 A/cm², since nearly all incident photons are still converted, and the resistive drop would be only about 5 mV. Changing the solar temperature to 5772 K at full concentration gives 86.4 %. Real stacks also have a handful of junctions, often connected in series, rather than a separate cell and voltage for every photon energy; that loss is not included in these figures. The remaining values are in the numerical output below.

## Values computed for the example and the checks

```
sun temperature: 6000 K
cell temperature: 300 K
incident power: 7349 W/cm2
stack efficiency, stationarity: 86.82 %
stack efficiency, direct search: 86.82 %
Landsberg bound: 93.334 %
Carnot value: 95 %
loss: work in re-emitted light: 1.693 %
loss: entropy made, times Tc: 4.821 %
heat rejected by stack: 11.16 %
best single-temperature absorber: 85.36 %
its temperature: 2544 K
low-energy limit of T: 1342 K
low-energy limit of share: 60.28 %
E = 0.5 eV: V = 0.4125 V, T = 1714 K, n_s = 0.6134, n = 0.03503, share = 77.78 %
E = 1.47 eV: V = 1.2963 V, T = 2538 K, n_s = 0.06185, n = 0.001208, share = 86.46 %
E = 3.0 eV: V = 2.7294 V, T = 3326 K, n_s = 0.00303, n = 2.843e-05, share = 90.13 %
two stacks in non-reciprocal chain: 88.34 %
chain of 10 equal voltage steps: 86.175 %
chain of 100 equal voltage steps: 92.805 %
chain of 1000 equal voltage steps: 93.285 %
GaAs-like band: 1.42 to 1.52 eV
band incident power: 310.9 W/cm2
band best single voltage: 1.283 V
band current density: 207.4 A/cm2
band output, single voltage: 266.1 W/cm2
band output, voltage for each energy: 268.8 W/cm2
loss from single voltage: 1.007 %
series resistance (rough): 0.001 ohm cm2
series voltage drop at band current: 0.2074 V
thermal resistance (rough): 0.1 K cm2/W
cell temperature with heating: 404 K
stack efficiency with heating: 83.07 %
electron mass (rough): 0.067 m
hole mass (rough): 0.5 m
carrier density: 1.31e+17 cm^-3
electron filling at band edge: 0.251
hole filling at band edge: 0.0146
absorption factor at band edge: 0.734
Auger coefficient (rough): 1e-30 cm6/s
cell thickness (rough): 1 um
Auger current density: 0.0361 A/cm2
stack, radiative efficiency 0.1: 82.76 %
sun half-angle (rough): 0.267 degree
full concentration: 4.6e+04 suns
stack at 1000 suns: 80.07 %
stack at one sun: 68.27 %
stack for sun at 5772 K: 86.38 %
```
